# Quasirandom alloy cells: matching pairs and testing transport-relevant energy fluctuations

Suppose a 64-site alloy cell has been built whose near pairs are almost perfectly random. Repeat it periodically, send in a slow conduction electron, and the alloy scattering vanishes: the repeated cell is a crystal, and its disorder contains no wave long enough to deflect the electron elastically. The calculated alloy-limited mobility is then infinite, although every listed pair correlation looks converged. A test is needed at the electron's own length scale. Four sites on a ring already show why.

## Four sites by hand

Let $n_i=1$ if site $i$ holds species B and $n_i=0$ if it holds A. The B fraction is $c$, and $\delta_i=n_i-c$. Define the normalized pair correlation

$$\alpha(R)=\frac{\langle\delta_i\delta_{i+R}\rangle_i}{c(1-c)},$$

where the average runs over all sites. Since $n_i^2=n_i$, $\langle\delta_i^2\rangle=c-c^2$, so $\alpha(0)=1$. In an infinite random alloy $\alpha(R)=0$ for every $R\ne0$.

Take the ring 1100, with $c=1/2$ and $\delta=\frac12(+,+,-,-)$. The nearest-neighbour products are $\frac14(+,-,+,-)$, which average to zero. The second-neighbour products are all $-\frac14$. Hence

$$\alpha(1)=\alpha(3)=0,\qquad \alpha(2)=-1 .$$

The nearest pairs are perfectly random; the second neighbours pay for it.

Now let an electron average the site energy over several adjacent sites with equal weights, and compare the variance of that average with the random-alloy value $c(1-c)/\ell$ for $\ell$ sites.

- Two sites: the averages of $\delta$ are $\frac12,0,-\frac12,0$, with variance $\frac18$. The random value is $\frac14\cdot\frac12=\frac18$. The ratio is 1.
- Three sites: the averages are $\pm\frac16$, with variance $\frac1{36}$. The random value is $\frac1{12}$. The ratio is $\frac13$.
- Four sites: every average is zero, while the random value is $\frac1{16}$. The ratio is 0.

One and the same cell is converged for a short window and useless for a long one. The general method keeps track of this dependence.

## The sum rule and the structure factor

For a periodic cell of $N$ sites at fixed composition, $\sum_i\delta_i=0$. Sum the pair correlation over all $R$ in one cell:

$$\sum_R\alpha(R)=\frac{1}{Nc(1-c)}\sum_i\delta_i\sum_R\delta_{i+R}=0,$$

because the inner sum is the total of $\delta$. Removing $\alpha(0)=1$ leaves

$$\sum_{R\ne0}\alpha(R)=-1 .\tag{1}$$

No such cell can match all pairs. A special quasirandom structure (SQS) makes $\alpha$ small on chosen near shells and pushes the deficit outward.

The same information in reciprocal space is the structure factor

$$S(G)=\frac1N\Big|\sum_i\delta_i e^{-iG\cdot R_i}\Big|^2=c(1-c)\sum_R\alpha(R)e^{-iG\cdot R},\tag{2}$$

obtained by expanding the square and grouping pairs by separation. Here $G$ is a reciprocal vector of the supercell; sums over $G$ run over the $N$ such vectors in the first Brillouin zone of the site lattice. Equation (1) is the statement $S(0)=0$.

## What an extended electron averages

Let $U$ be the site-energy contrast and $w_R$ a set of weights with $\sum_Rw_R=1$. To first order, a packet whose density follows these weights has the energy

$$E_i=U\sum_Rw_Rn_{i+R}.$$

Subtract its mean, square, and average over $i$:

$$\mathrm{Var}\,E=U^2\sum_{R,R'}w_Rw_{R'}\langle\delta_{i+R}\delta_{i+R'}\rangle
=U^2c(1-c)\sum_RA(R)\alpha(R),\tag{3}$$

with $A(R)=\sum_jw_jw_{j+R}$. The sum in (3) runs over the infinite lattice, with $\alpha$ repeated periodically. For the three-site window, $A(0)=\frac39$, $A(\pm1)=\frac29$, $A(\pm2)=\frac19$, so the ratio to the random value is $(\frac39-\frac29)/\frac39=\frac13$, as found by hand.

Inverting (2) gives $c(1-c)\alpha(R)=N^{-1}\sum_GS(G)e^{iG\cdot R}$. Inserted in (3), the double sum over weights becomes $|w(G)|^2$, where $w(G)=\sum_Rw_Re^{-iG\cdot R}$:

$$\mathrm{Var}\,E=\frac{U^2}{N}\sum_{G\ne0}S(G)|w(G)|^2 .\tag{4}$$

In the infinite random alloy only $R=0$ survives in (3), so

$$\mathrm{Var}_\infty E=\frac{U^2c(1-c)}{N_{\rm eff}},\qquad N_{\rm eff}=\frac1{\sum_Rw_R^2}.\tag{5}$$

$N_{\rm eff}$ is the number of sites over which the electron effectively averages.

For a Gaussian window that is smooth on the scale of the lattice, normalization gives $w_R=\Omega(2\pi s^2)^{-3/2}e^{-R^2/2s^2}$, with $\Omega$ the volume per site. Replacing the sum by an integral,

$$\sum_Rw_R^2\simeq\frac{\Omega}{(2\pi)^3s^6}\int e^{-r^2/s^2}d^3r
=\frac{\Omega\,\pi^{3/2}s^3}{8\pi^3s^6}=\frac{\Omega}{(4\pi)^{3/2}s^3}.$$

In the same limit $A(R)=A(0)e^{-R^2/4s^2}$ and $|w(G)|^2=e^{-G^2s^2}$.

Which $s$ matters for transport? Elastic scattering from $k$ to $k'$ transfers at most $q=2k$. I take the thermal wave number from $\hbar^2k_T^2/2m=k_BT$ and set $s=1/(2k_T)$. Then $|w|^2$ has fallen to $1/e$ at $q=2k_T$. This is a convention for a length scale; the scattering rate itself follows below.

## How large must a random cell be?

Shuffle $cN$ B atoms over $N$ sites. Given one B atom, another chosen site holds B with probability $(cN-1)/(N-1)$. Therefore, for two different sites of the cell,

$$\langle\delta_i\delta_j\rangle=c\,\frac{cN-1}{N-1}-c^2=-\frac{c(1-c)}{N-1}.$$

The mean of $\alpha(R)$ is thus $-1/(N-1)$, except at cell translations $T$, where it is 1. On the ring, four arrangements have $\alpha(2)=-1$ and two have $+1$; their mean is indeed $-\frac13$.

Put this into (3) and divide by (5). Let $g(R)=A(R)/A(0)$. Since $\sum_RA(R)=(\sum_Rw_R)^2=1$, we have $\sum_Rg(R)=N_{\rm eff}$. The mean variance ratio is

$$\bar r=\sum_Tg(T)-\frac{N_{\rm eff}-\sum_Tg(T)}{N-1}
=\frac{\sum_Tg(T)-N_{\rm eff}/N}{1-1/N}.\tag{6}$$

For a cell much wider than the window, only $T=0$ contributes to the sum, and $\bar r\simeq1-N_{\rm eff}/N$ when $N_{\rm eff}\gg1$. A 5% bias requires $N\simeq20N_{\rm eff}$.

A single cell also scatters about this mean. In a large shuffled cell, each long-wave amplitude is a sum of many weakly dependent terms. Treat it as a complex Gaussian number; then $S(G)$ is exponentially distributed, with standard deviation equal to its mean $c(1-c)$. The values at $G$ and $-G$ are identical, so each pair counts as one variable of double weight. From (4),

$$\mathrm{Var}\,r\simeq\Big(\frac{N_{\rm eff}}N\Big)^2\,2\sum_Ge^{-2G^2s^2}.$$

The density of $G$ vectors is $N\Omega/(2\pi)^3$, so the sum is

$$\frac{N\Omega}{8\pi^3}\Big(\frac{\pi}{2s^2}\Big)^{3/2}=\frac{N}{2^{3/2}N_{\rm eff}},
\qquad\text{hence}\qquad \sigma_r\simeq\sqrt{\frac{N_{\rm eff}}{\sqrt2\,N}} .\tag{7}$$

Bias and scatter are separate conditions. Averaging over many cells reduces the scatter but leaves the bias.

For 800 shuffled cells of 4096 sites on an fcc lattice, with $s=0.6$ nm and $N_{\rm eff}=190$, the mean ratio was 0.962 against 0.954 from (6), a difference of about 1.4 standard errors. The scatter was 0.172 against the leading-order 0.181.

## From fluctuations to a scattering rate

Assume a parabolic isotropic band, contact site energies and the Born approximation. Between normalized plane waves the matrix element is $V_{k'k}=N^{-1}U\sum_i\delta_ie^{i(k-k')\cdot R_i}$, so $|V_{k'k}|^2=U^2S(q)/N$ with $q=k'-k$. The golden rule sums over final states. With $N(E)$ the density of states per spin and volume, $\sum_{k'}\delta(E-E')=N\Omega N(E)$, and for uncorrelated sites

$$\frac\hbar\tau=2\pi U^2\Omega c(1-c)N(E),\qquad N(E)=\frac{k}{4\pi^2D},\quad D=\frac{\hbar^2}{2m}.\tag{8}$$

The expression for $N(E)$ is $k^2/(2\pi^2)$ divided by $dE/dk=2Dk$.

Pair correlations multiply this rate by a directional average of $\sum_R\alpha(R)e^{-iq\cdot R}$. Average over the incoming and outgoing directions independently, using

$$\langle e^{ik\cdot R}\rangle=j_0(kR),\qquad \langle\hat k\,e^{ik\cdot R}\rangle=i\hat R\,j_1(kR).$$

The total rate acquires the factor $\sum_R\alpha(R)j_0^2(kR)$. Momentum loss carries the weight $1-\hat k\cdot\hat k'$. In its second term the two vector averages contribute $(i\hat R j_1)\cdot(-i\hat Rj_1)=j_1^2$, which is subtracted:

$$F(k)=\sum_R\alpha(R)\left[j_0^2(kR)-j_1^2(kR)\right]\;\longrightarrow\;1+\sum_sz_s\alpha_s\quad(kR\ll1).\tag{9}$$

Here $z_s$ is the number of neighbours in shell $s$. A slow electron sees $z_s\alpha_s$, not $\alpha_s$: an error of 0.01 on the 12 nearest fcc neighbours changes the rate by 12%.

Equation (9) also shows the trap. If all pairs of a repeated cell are kept, (1) makes the long-wave factor zero. More precisely, elastic scattering needs $|k+G|=k$, or $G^2=-2k\cdot G\le2kG$. If the shortest nonzero $G$ exceeds $2k$, no final state exists.

The total rate and the absence of final states, but not the momentum weighting in (9), were tested by propagating waves on an fcc mesh of $32^3$ sites, with $k=2.0$ nm$^{-1}$ in random directions and the band constant of the example below. To make the decay visible, the contrast was raised to 3 eV.

- Random sites gave a width $\hbar/\tau$ of 37.6 meV; (8) gives 38.8 meV.
- An alloy made of $2\times2\times2$ blocks of one species, with $U=1.5$ eV, gave 51.6 meV. The pair factor for the total rate is 5.79, and the predicted width is 56.1 meV. The 8% shortfall was not resolved into sampling and higher-order parts.
- After the same time and at the same 3 eV contrast, the initial wave had lost 42% of its probability in the random alloy but 2.4% in the repeated 64-site SQS. The second figure averages only four directions, so its smallness is significant but its exact value is not.

## The method in general

1. Choose a cell, a composition and a set of near shells. Start from a random arrangement.
2. Swap one A and one B atom at a time, which preserves the composition. Minimize $Q=\sum_sz_s|\alpha_s|$, the weighting suggested by (9). Accept a rise $\Delta Q$ with probability $e^{-\Delta Q/\theta}$, and lower $\theta$ gradually.
3. Compare the result with the limit set by integer pair counts.
4. Compute the variance ratio from (4) and (5) for several widths, including the thermal one.
5. If the thermal ratio is far from 1, do not take scattering from the repeated cell. Equations (6) and (7) give the size at which the energy fluctuation converges. A scattering rate needs its own convergence check, because a finite repeated cell offers only discrete final states, and none at all to electrons with $2k$ below its shortest nonzero $G$. The alternative is to use the matched pairs in (9) with an explicit assumption about far pairs.

## A 64-site cell for InGaAs

The setting is In$_{0.53}$Ga$_{0.47}$As at 300 K. Indium and gallium share an fcc sublattice. Rough typical inputs are a lattice constant $a=0.587$ nm, a mass of $0.041\,m_e$ and $U=0.5$ eV. The cell repeats each primitive fcc vector four times and holds 34 In atoms on 64 cation sites, so $c=0.53125$ and $c(1-c)=0.2490$.

Four shells were matched. $Q$ fell from 2.486 to 0.149 in 1897 trial swaps. The residues are $\alpha=-0.0039,-0.0039,+0.0013,-0.0039$ for $z=12,6,24,12$.

Can these be improved? In the first shell the ideal number of ordered In–In pairs is $64\times12\,c^2=216.75$. Each pair is counted from both ends, so the count must be even, and the nearest choice is 216. This gives

$$\alpha_1=\frac{216/768-0.28223}{0.2490}=-0.0039 .$$

The ideal counts for the other shells are 108.375, 433.5 and 216.75; the nearest even numbers, 108, 434 and 216, give the other residues. Every shell sits at its limit, so no arrangement of this cell at this composition has a smaller $Q$.

The deficit has not disappeared. The four shells cover 48 of the 63 nonzero cell vectors, because some fourth-shell vectors coincide after periodic repetition. The other 15 have a mean $\alpha$ of $-0.0625$ and carry $-0.94$ of the required $-1$.

The variance ratios are as follows. The last column is the rms deviation of random 64-site cells from 1.

| $s$ (nm) | SQS | random mean | random rms error |
|---|---|---|---|
| 0.20 | 0.980 | 0.929 | 0.146 |
| 0.30 | 0.758 | 0.638 | 0.416 |
| 0.45 | 0.196 | 0.151 | 0.851 |
| 0.70 | 0.001 | 0.001 | 0.999 |

At 0.20 nm the SQS is 2% low, much better than a typical random cell. At 0.30 nm it is still better, but 24% low. At 0.45 nm about 80% of the variance is missing. Pair matching has improved the local environments without supplying the long waves.

For the thermal electron $D=0.929$ eV nm$^2$ and $k_BT=25.85$ meV, so

$$k_T=\sqrt{\frac{0.02585}{0.929}}=0.167\ \text{nm}^{-1},\qquad s=\frac1{2k_T}=3.00\ \text{nm}.$$

With $\Omega=a^3/4=0.0506$ nm$^3$, $N_{\rm eff}$ is about 23,700 sites. The fluctuation expected in the infinite alloy is

$$U\sqrt{\frac{c(1-c)}{N_{\rm eff}}}=0.5\sqrt{\frac{0.2490}{23\,700}}\ \text{eV}=1.6\ \text{meV}.$$

In the SQS the variance ratio at this width is about $10^{-80}$, which is zero for any practical purpose. The energy fluctuation relevant to transport has not converged.

The required sizes follow, for cells of the same shape. Bias and scatter here refer to the energy variance, not to the scattering rate:

- The first disorder wave with $q<2k_T$ appears at $56^3\approx1.8\times10^5$ cation sites. From this size on, a few plane waves near the thermal energy can mix, but a handful of discrete states does not produce decay at the rate (8).
- A 5% bias needs $79^3\approx4.9\times10^5$ sites, with an edge of 33 nm.
- A 5% scatter from a single cell needs $189^3\approx6.8\times10^6$ sites, with an edge of 78 nm.

Sixteen shuffled cells of the second size gave a mean ratio of 0.91 and a scatter of 0.20. The standard error of that mean is 0.05, so it agrees with the predicted 0.95 but is too coarse to establish the bias by itself. These sizes were derived for shuffled cells; large cells with optimized pairs were not examined. None of them is enough for a decay rate. That needs many final states within the linewidth, $N\Omega N(E)\,\hbar/\tau\gg1$. With the values of $N(E)$ and $\hbar/\tau$ found below, this number is only 0.14 at $189^3$ sites and reaches 1 near $5\times10^7$ sites.

## The mobility that can still be obtained

Equation (8) at $E=k_BT$ gives $N(E)=0.167/(4\pi^2\times0.929)=0.00455$ eV$^{-1}$nm$^{-3}$ and

$$\frac\hbar\tau=2\pi(0.5)^2(0.0506)(0.2490)(0.00455)\ \text{eV}=0.090\ \text{meV},\qquad \tau=7.3\ \text{ps}.$$

For nondegenerate carriers the drift average weights $\tau$ by $E^{3/2}e^{-E/k_BT}$. Since $\tau\propto E^{-1/2}$,

$$\frac{\langle\tau\rangle}{\tau(k_BT)}=\frac{\Gamma(2)}{\Gamma(5/2)}=\frac{4}{3\sqrt\pi}=0.752 .$$

Thus $\mu=e\langle\tau\rangle/m=2.4\times10^5$ cm$^2$/Vs, or 24 m$^2$/Vs, for alloy scattering alone in an uncorrelated alloy.

Now use the SQS pairs, assuming that pairs beyond the fourth shell are uncorrelated in the infinite alloy. In the long-wave limit,

$$F\simeq1-0.0471-0.0235+0.0314-0.0471=0.914 .$$

The full factor at $k_T$ is also 0.914. The mobility becomes $2.6\times10^5$ cm$^2$/Vs, 9% above the uncorrelated value. This difference is an artefact of integer pair counts, not a property of the material. It shows that residues below 0.004 can still matter when multiplied by the number of neighbours.

## Beside the real material

The alloy-limited value is not the mobility of a device. With rough phonon inputs (34 meV, dielectric constants 13.9 and 11.6), the polar-optical absorption time at $k_BT$ is 0.50 ps, so at this energy absorption alone is about 14 times as frequent as alloy scattering. Scaling the alloy-limited mobility by these two rates, as if both relaxed momentum fully, gives roughly $1.5\times10^4$ cm$^2$/Vs. This is only an order of magnitude: it leaves out the energy average and phonon emission, which opens above 34 meV. Measured room-temperature values are of order $10^4$. Neglecting phonons is therefore the assumption that fails most severely.

Three other corrections were estimated and are smaller. Nonparabolicity raises the density of states at $k_BT$ by 8%; it lowers the alloy-limited mobility by more than this, because the electron velocity also falls. At $10^{16}$ cm$^{-3}$ the electron density is 5% of the effective density of states, so degeneracy is weak. Ionized donors at that density, which are not among these three corrections, scatter as well: a screened-Coulomb estimate puts their limit near $3\times10^5$ cm$^2$/Vs, comparable with the alloy-limited value. The next Born order has a relative amplitude of 1.5% only if the parabola is extended to the zone boundary, where it reaches about 100 eV. A nonparabolic band makes this amplitude several times larger. Its leading effect on the rate is proportional to $1-2c$ and nearly cancels at this composition. The contrast $U$ is uncertain, and $\mu\propto U^{-2}$: a 10% increase in $U$ lowers the alloy-limited mobility by 17%. Quoted values of $U$ also depend on the prefactor they were fitted with. A spherical well of radius $\sqrt3a/4$ in place of the contact form (8) gives a rate 1.85 times larger for the same $U$, so the absolute alloy-limited mobility and its ratio to the phonon rate are uncertain by about a factor of two. Bond relaxation and strain are not included and may add correlated potentials that (8) lacks.

Cooling makes the cell problem harder. Since $s\propto T^{-1/2}$, $N_{\rm eff}\propto T^{-3/2}$. At 77 K, with the same mass and nondegenerate carriers, a 5% bias needs about $3.7\times10^6$ sites. At $10^{16}$ cm$^{-3}$ the density is then already 37% of the effective density of states, so this scaling applies to lower densities. Conversely, a property governed by a few neighbouring bonds may be served well by the 64-site cell. The decision depends on the window, and the window must be stated with the result. The full set of values is in the numerical output.

## Computed values

```
inputs: a=0.587 nm, m=0.041 m_e, U=0.5 eV, T=300 K
cell: 64 cation sites, 34 In, c=0.53125
site volume 0.05057 nm^3; band constant 0.9293 eV nm^2
kT 25.85 meV; k_T 0.1668 1/nm; window s 2.998 nm
SQS occupations (1=In), last lattice index fastest:
  1010 0000 0101 1010
  1011 0011 0001 1111
  0100 0011 1010 1111
  0101 1010 0100 1111
swap trials 1897; cost 2.486 -> 0.149
shell 1: R=0.4151 nm, z=12, alpha=-0.00392
shell 2: R=0.5870 nm, z=6, alpha=-0.00392
shell 3: R=0.7189 nm, z=24, alpha=+0.00131
shell 4: R=0.8301 nm, z=12, alpha=-0.00392
sum of alpha over nonzero cell vectors -1.000000
unmatched vectors 15, mean alpha -0.0625
variance / infinite-random value, 64-site cells:
s (nm)   SQS     random mean   random rms error
0.20   0.9796   0.9288   0.1461
0.30   0.7582   0.6381   0.4164
0.45   0.1961   0.1510   0.8511
0.70   0.0014   0.0010   0.9990
SQS ratio at thermal window: 6e-81
law test, 4096 sites, s=0.6 nm, Neff=190.3:
  mean ratio 0.9621, law 0.9538
  scatter 0.1724, leading law 0.1812
thermal Neff 23732 sites
thermal energy fluctuation 1.620 meV
first wave below 2k_T: 56^3=175616 sites, edge 23.2 nm
5% bias: 79^3=493039 sites, edge 32.8 nm
5% single-cell scatter: 189^3=6751269 sites, edge 78.4 nm
16 cells of 79^3 sites: mean ratio 0.913, scatter 0.199
propagation: k=2.0 1/nm, time 14.4 hbar/eV, mesh 32^3
random, U=3 eV: width 37.6 meV, golden rule 38.8 meV
clustered, U=1.5 eV: width 51.6 meV, law 56.1 meV
clustered pair factor 5.785
lost probability: random 0.418, repeated SQS 0.0240
alloy hbar/tau at kT 0.0899 meV; tau 7.319 ps
thermal average factor 0.7523
alloy-limited mobility 2.362e+05 cm2/Vs
SQS pair factor at k_T 0.9141; long-wave 0.9137
mobility with pair residue 2.584e+05 cm2/Vs
rough phonon inputs: 34 meV, eps_s 13.9, eps_inf 11.6
polar phonon absorption time at kT 0.505 ps
alloy time / phonon time 14.5
nonparabolic density-of-states factor 1.081 (gap 0.74 eV)
n/Nc at 1e+16 cm^-3: 0.048
next Born order, relative amplitude 0.0145
rate change for first-shell alpha=0.01: 12 %
sites for 5% bias at 77 K, same mass: 3.65e+06
```
